\section*{Fröhlich coupling, polaron radius and polaron mass in three polar crystals}

\section*{The problem}

An electron in a polar crystal displaces the ions around it and carries this displacement along. The electron together with its lattice distortion is a polaron. Consider one electron at zero temperature in an isotropic parabolic band of mass $m$. It couples to longitudinal optical phonons that all have the angular frequency $\omega$, and the crystal is treated as a continuum of volume $\Omega$. This is the Fröhlich model,
\begin{equation}
H=\frac{\mathbf p^2}{2m}+\sum_{\mathbf q}\hbar\omega\, b_{\mathbf q}^\dagger b_{\mathbf q}
+\sum_{\mathbf q}\left(V_q b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}
+V_q^* b_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right).
\label{H}
\end{equation}
The polaron radius $R$ and the dimensionless coupling constant $\alpha$ are defined by
\begin{equation}
R=\sqrt{\frac{\hbar}{2m\omega}},\qquad
|V_q|^2=\frac{4\pi\alpha(\hbar\omega)^2R}{\Omega q^2}.
\label{def}
\end{equation}
The length $\sqrt{\hbar/(m\omega)}$, built from the same quantities, is larger by $\sqrt2$ and must not be confused with $R$. The mass $m$ belongs to the electron in a rigid lattice. It is not the dressed mass found in a slow cyclotron orbit.

The material inputs below are rough values, to be taken as the data of the exercise. Two limits should be kept in mind. The figure 0.067 usually quoted for GaAs is a measured mass, which already contains the dressing of about one per cent; read that way, the rigid-lattice mass is about 0.066. The static constant 4.8 of KCl is a room-temperature value; at low temperature it is nearer 4.5, which lowers $\alpha$ to about 3.5. Here $\varepsilon_\infty$ is the relative dielectric constant with the ions at rest, $\varepsilon_s$ the static one, and $m_e$ the free-electron mass.
\begin{center}
\begin{tabular}{lcccc}
 & $m/m_e$ & $\hbar\omega$ (meV) & $\varepsilon_\infty$ & $\varepsilon_s$\\
GaAs & 0.067 & 36 & 11 & 13\\
CdTe & 0.09 & 21 & 7.1 & 10\\
KCl & 0.43 & 26 & 2.2 & 4.8
\end{tabular}
\end{center}

\begin{enumerate}
\item Express $\alpha$ through $m$, $\omega$, $\varepsilon_\infty$ and $\varepsilon_s$.
\item Evaluate $R$ and $\alpha$ for the three crystals.
\item Find the polaron mass $m^*$ from a variational state in which each phonon mode is displaced, and evaluate it.
\item Decide for which crystals the mass can be trusted.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Put two fixed charges into the crystal. The phonons must change their repulsion from the one screened by $\varepsilon_\infty$ to the one screened by $\varepsilon_s$.
\item The Rydberg energy can be written as $\mathrm{Ry}=\hbar^2/(2m_ea_0^2)=e^2/(8\pi\varepsilon_0a_0)$, with $a_0$ the Bohr radius and $\varepsilon_0$ the vacuum permittivity. Both forms are useful.
\item Total momentum is conserved. Measure the phonon positions from the electron, and the electron coordinate disappears from $H$.
\item In a coherent state the mean of $n^2$ exceeds the square of the mean of $n$. The excess supplies the recoil energy.
\item At a stationary point, the derivative of the energy with respect to the total momentum needs no derivative of the phonon amplitudes.
\end{enumerate}

\section*{Solution}

\subsection*{1. The coupling constant}

Let two electrons be held at $\mathbf r_1$ and $\mathbf r_2$. A phonon mode then has the Hamiltonian $\hbar\omega b^\dagger b+gb+g^*b^\dagger$, with $g=V_q(e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2})$. Completing the square gives
\begin{equation}
\hbar\omega b^\dagger b+gb+g^*b^\dagger
=\hbar\omega\left(b^\dagger+\frac{g}{\hbar\omega}\right)
\left(b+\frac{g^*}{\hbar\omega}\right)-\frac{|g|^2}{\hbar\omega}.
\end{equation}
Adding a number to $b$ leaves its commutator with $b^\dagger$ unchanged, so the first term is again an oscillator with lowest value zero. The ground energy is $-|g|^2/(\hbar\omega)$. With $\mathbf d=\mathbf r_1-\mathbf r_2$ we have $|g|^2=|V_q|^2[2+2\cos(\mathbf q\cdot\mathbf d)]$. The part that depends on the separation is
\begin{equation}
W(d)=-\frac{2}{\hbar\omega}\sum_{\mathbf q}|V_q|^2\cos(\mathbf q\cdot\mathbf d).
\end{equation}
This must equal the change in the Coulomb repulsion,
\begin{equation}
W(d)=\frac{e^2}{4\pi\varepsilon_0d}\left(\frac1{\varepsilon_s}-\frac1{\varepsilon_\infty}\right)
=-\frac{e^2\kappa}{4\pi\varepsilon_0d},\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\end{equation}
In a large volume $1/(4\pi d)=\Omega^{-1}\sum_{\mathbf q\ne0}\cos(\mathbf q\cdot\mathbf d)/q^2$, because $-\nabla^2$ turns both sides into a delta function. Comparing the coefficients of the cosine,
\begin{equation}
\frac{2|V_q|^2}{\hbar\omega}=\frac{e^2\kappa}{\varepsilon_0\Omega q^2}
\quad\Longrightarrow\quad
|V_q|^2=\frac{\hbar\omega e^2\kappa}{2\varepsilon_0\Omega q^2}.
\end{equation}
Equating this to the definition in (\ref{def}) and dividing by $4\pi(\hbar\omega)^2R/(\Omega q^2)$ yields
\begin{equation}
\alpha=\frac{e^2\kappa}{8\pi\varepsilon_0R\,\hbar\omega}.
\end{equation}
Thus $\alpha$ is half the Coulomb energy of two charges at distance $R$, multiplied by $\kappa$ and measured in phonon energies.

For numerical work, use $e^2/(8\pi\varepsilon_0)=\mathrm{Ry}\,a_0$ and $\hbar^2/(2m_e)=\mathrm{Ry}\,a_0^2$. Then
\begin{align}
R^2&=\frac{\hbar^2}{2m\hbar\omega}=a_0^2\,\frac{m_e}{m}\frac{\mathrm{Ry}}{\hbar\omega},\\
\alpha&=\kappa\,\frac{\mathrm{Ry}}{\hbar\omega}\frac{a_0}{R}
=\kappa\,\frac{\mathrm{Ry}}{\hbar\omega}\sqrt{\frac{m}{m_e}\frac{\hbar\omega}{\mathrm{Ry}}}
=\kappa\sqrt{\frac{m}{m_e}\frac{\mathrm{Ry}}{\hbar\omega}}.
\label{alpha}
\end{align}
If the ions do not contribute to screening, $\varepsilon_s=\varepsilon_\infty$ and the coupling vanishes. At fixed $\kappa$, a heavier electron or a softer phonon gives a larger $\alpha$.

\subsection*{2. Radius and coupling in the three crystals}

With $\mathrm{Ry}=13.6057$ eV, equation (\ref{alpha}) gives for GaAs
\begin{equation}
\kappa=\frac1{11}-\frac1{13}=0.01399,\quad
\sqrt{\frac{0.067\times13.6057}{0.036}}=5.032,\quad
\alpha=0.01399\times5.032=0.0704.
\end{equation}
For the other two crystals,
\begin{align}
\text{CdTe:}\quad \alpha&=0.04085\times7.636=0.312,\\
\text{KCl:}\quad \alpha&=0.24621\times15.001=3.69.
\end{align}
To the accuracy of the inputs these are about 0.07, 0.3 and 3.7.

From GaAs to KCl the factor $\kappa$ grows by $0.24621/0.01399\approx17.6$, while the square root grows by $15.001/5.032\approx3.0$. Most of the increase therefore comes from $\kappa$, and a smaller part from the heavier mass and the softer phonon. The difference $\varepsilon_s-\varepsilon_\infty$ is similar in the two crystals, 2 and 2.6. But $\kappa=(\varepsilon_s-\varepsilon_\infty)/(\varepsilon_\infty\varepsilon_s)$, and the product in the denominator falls from 143 to about 11.

For GaAs the definition of $R$ gives $3.97$ nm. Since $R\propto(m\hbar\omega)^{-1/2}$, the others follow by scaling:
\begin{align}
R_{\rm CdTe}&=3.97\ {\rm nm}\,\sqrt{\frac{0.067\times36}{0.09\times21}}\approx4.5\ {\rm nm},\\
R_{\rm KCl}&=3.97\ {\rm nm}\,\sqrt{\frac{0.067\times36}{0.43\times26}}\approx1.8\ {\rm nm}.
\end{align}
The lattice constants are roughly 0.6 nm in all three crystals. The continuum picture is thus better founded in the two semiconductors than in KCl, where $R$ spans about three lattice constants. Note that $R$ is a scale set by $m$ and $\omega$ alone. It does not contain the coupling, and a small $R$ by itself does not mean a strongly bound distortion.

\subsection*{3. The polaron mass}

\paragraph{Removing the electron coordinate.}
The total momentum $\mathbf p+\sum\hbar\mathbf q\,n_{\mathbf q}$, with $n_{\mathbf q}=b_{\mathbf q}^\dagger b_{\mathbf q}$, is conserved: absorbing a phonon gives its momentum to the electron. Let $S=\exp(-i\sum\mathbf q\cdot\mathbf r\,n_{\mathbf q})$. Then
\begin{equation}
S^{-1}b_{\mathbf q}S=b_{\mathbf q}e^{-i\mathbf q\cdot\mathbf r},\qquad
S^{-1}\mathbf pS=\mathbf p-\sum_{\mathbf q}\hbar\mathbf q\,n_{\mathbf q}.
\end{equation}
The first relation cancels the exponentials in (\ref{H}). The second turns the total momentum into $\mathbf p$ alone, which may now be replaced by its conserved value $\mathbf P$.

From here on energies are in units of $\hbar\omega$, lengths in $R$ and momenta in $\hbar/R$. Because $\hbar^2/(2mR^2)=\hbar\omega$, the kinetic energy is simply the square of the momentum. The phases of $b_{\mathbf q}$ can be chosen to make $V_q$ real and positive, so
\begin{equation}
H(\mathbf P)=\Big(\mathbf P-\sum_{\mathbf q}\mathbf q\,n_{\mathbf q}\Big)^2
+\sum_{\mathbf q}n_{\mathbf q}+\sum_{\mathbf q}V_q(b_{\mathbf q}+b_{\mathbf q}^\dagger).
\label{HP}
\end{equation}
Sums become integrals by $\sum_{\mathbf q}\to\Omega\int d^3q/(2\pi)^3$. With $V_q^2=4\pi\alpha/(\Omega q^2)$ and $\mu$ the cosine of the angle between $\mathbf q$ and $\mathbf P$,
\begin{equation}
\sum_{\mathbf q}V_q^2F(q,\mu)
=\frac{4\pi\alpha}{8\pi^3}\,2\pi\int_0^\infty\!dq\int_{-1}^1\!d\mu\,F
=\frac\alpha\pi\int_0^\infty\!dq\int_{-1}^1\!d\mu\,F(q,\mu).
\label{sum}
\end{equation}

\paragraph{The variational energy.}
Take a product of coherent states, $b_{\mathbf q}|f\rangle=-f_{\mathbf q}|f\rangle$ with real $f_{\mathbf q}$. This is the Lee--Low--Pines (LLP) state. It gives $\langle n_{\mathbf q}\rangle=f_{\mathbf q}^2$ and $\langle b_{\mathbf q}+b_{\mathbf q}^\dagger\rangle=-2f_{\mathbf q}$. Since $n^2=b^\dagger b^\dagger bb+b^\dagger b$, it also gives $\langle n_{\mathbf q}^2\rangle=f_{\mathbf q}^4+f_{\mathbf q}^2$. Different modes are uncorrelated. With the mean phonon momentum $\boldsymbol\Pi=\sum\mathbf q f_{\mathbf q}^2$, the energy is
\begin{equation}
E=(\mathbf P-\boldsymbol\Pi)^2+\sum_{\mathbf q}(1+q^2)f_{\mathbf q}^2
-2\sum_{\mathbf q}V_qf_{\mathbf q}.
\label{E}
\end{equation}
The term $q^2f_{\mathbf q}^2$ comes from the extra $f_{\mathbf q}^2$ in $\langle n_{\mathbf q}^2\rangle$; it is the recoil energy of the electron.

Write $\mathbf k=\mathbf P-\boldsymbol\Pi$ for the mean momentum left to the electron. Since $\partial\boldsymbol\Pi/\partial f_{\mathbf q}=2\mathbf qf_{\mathbf q}$, stationarity requires
\begin{equation}
-4\mathbf k\cdot\mathbf q\,f_{\mathbf q}+2(1+q^2)f_{\mathbf q}-2V_q=0
\quad\Longrightarrow\quad
f_{\mathbf q}=\frac{V_q}{1+q^2-2\mathbf k\cdot\mathbf q}.
\label{f}
\end{equation}
The denominator is at least $(q-k)^2+1-k^2$, which is positive for $k<1$. Slow polarons meet this condition.

\paragraph{The polaron at rest.}
For $\mathbf P=0$, symmetry allows $\boldsymbol\Pi=\mathbf k=0$. Inserting $f_{\mathbf q}=V_q/(1+q^2)$ into (\ref{E}) and using (\ref{sum}),
\begin{equation}
E(0)=-\sum_{\mathbf q}\frac{V_q^2}{1+q^2}
=-\frac{2\alpha}\pi\int_0^\infty\frac{dq}{1+q^2}=-\alpha.
\end{equation}
The mean number of phonons is
\begin{equation}
N=\sum_{\mathbf q}f_{\mathbf q}^2
=\frac{2\alpha}\pi\int_0^\infty\frac{dq}{(1+q^2)^2}
=\frac{2\alpha}\pi\,\frac\pi4=\frac\alpha2,
\end{equation}
where $q=\tan\theta$ turns the integral into $\int_0^{\pi/2}\cos^2\theta\,d\theta=\pi/4$.

\paragraph{The moving polaron.}
For small $k$,
\begin{equation}
f_{\mathbf q}^2=V_q^2\left[\frac1{(1+q^2)^2}+\frac{4kq\mu}{(1+q^2)^3}+O(k^2)\right].
\end{equation}
The first term carries no net momentum. The second gives, along $\mathbf k$,
\begin{equation}
\Pi=\frac{4\alpha k}\pi\int_{-1}^1\!\mu^2d\mu\int_0^\infty\!\frac{q^2dq}{(1+q^2)^3}
=\frac{4\alpha k}\pi\cdot\frac23\cdot\frac\pi{16}=\frac{\alpha k}6.
\label{Pi}
\end{equation}
Here $q=\tan\theta$ reduces the radial integral to $\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta=\frac14\int_0^{\pi/2}\sin^22\theta\,d\theta=\pi/16$. Therefore $P=k+\Pi=k(1+\alpha/6)+O(k^3)$.

Because $E$ is stationary in every $f_{\mathbf q}$, its total derivative with respect to $P$ is the explicit one, $dE/dP=2k$. Hence
\begin{equation}
\frac{dE}{dP}=\frac{2P}{1+\alpha/6}+O(P^3)
\quad\Longrightarrow\quad
E(P)=-\alpha+\frac{P^2}{1+\alpha/6}+O(P^4).
\end{equation}
A particle of mass $m^*$ has kinetic energy $(m/m^*)P^2$ in these units, so in the LLP state
\begin{equation}
\frac{m^*}{m}=1+\frac\alpha6.
\label{mass}
\end{equation}
At small $P$ the cloud carries the fraction $\Pi/P=(\alpha/6)/(1+\alpha/6)$ of the momentum. The electron moves with velocity proportional to $k$, which is smaller than $P$; this is the added inertia.

The numbers are
\begin{center}
\begin{tabular}{lcccc}
 & $m^*/m$ & $m^*/m_e$ & $N$ & $-\alpha\hbar\omega$ (meV)\\
GaAs & 1.012 & 0.068 & 0.035 & $-2.5$\\
CdTe & 1.05 & 0.095 & 0.16 & $-6.5$\\
KCl & 1.6 & 0.69 & 1.8 & $-96$
\end{tabular}
\end{center}
For example, KCl has $1+3.693/6=1.616$ and $0.43\times1.616=0.695$. If this dressed mass were put back into (\ref{alpha}) as if it were the band mass, $\alpha$ would come out too large by the factor $\sqrt{1.616}\approx1.27$, because the lattice would be counted twice.

\subsection*{4. How far the mass can be trusted}

In GaAs and CdTe the mean phonon number is well below one and the mass correction is small. Weak coupling is a sound description within the model.

In KCl the cloud of the LLP state holds nearly two phonons on average. The LLP energy is an upper bound on the lowest energy at each $P$, but the mass is a curvature, and a bound on a function does not bound its curvature. The state also omits correlations between phonon modes. The value 1.6 is therefore an estimate with no error bar supplied by the method. Results not derived here show the direction of the error. Fourth-order perturbation theory gives $m^*/m=1+\alpha/6+0.0236\,\alpha^2+\dots$; the new term is about 0.0001 for GaAs and 0.002 for CdTe, but 0.32 for KCl. Feynman's path-integral model gives about 2.3 at $\alpha=3.69$. Both indicate that the LLP mass of KCl is substantially too low.

The opposite limit shows whether a mobile state is at least the sensible starting point. Put the electron in a fixed Gaussian $\psi\propto e^{-r^2/(2b^2)}$ and let the phonons adjust to its mean charge. The kinetic energy is $3/(2b^2)$. The Fourier transform of the density is $e^{-q^2b^2/4}$, so the energy of the displaced oscillators is
\begin{equation}
-\sum_{\mathbf q}V_q^2e^{-q^2b^2/2}
=-\frac{2\alpha}\pi\int_0^\infty e^{-q^2b^2/2}dq
=-\sqrt{\frac2\pi}\,\frac\alpha b.
\end{equation}
Minimizing $3/(2b^2)-A/b$ with $A=\alpha\sqrt{2/\pi}$ gives $1/b=A/3$ and
\begin{equation}
E_{\rm loc}=-\frac{A^2}6=-\frac{\alpha^2}{3\pi}.
\end{equation}
This falls below $-\alpha$ when $\alpha>3\pi\approx9.4$. For KCl it is $-3.69^2/(3\pi)\approx-1.4$, far above the LLP value $-3.69$. Of these two trial states the mobile one is clearly better for KCl, although its mass is not thereby fixed.

\section*{Variation 1: second-order perturbation theory}

\emph{Find the mass by treating the coupling in (\ref{HP}) to second order, and compare.}

The unperturbed state has no phonons and energy $P^2$. The coupling leads to states with one phonon, of energy $(\mathbf P-\mathbf q)^2+1$. The energy difference is $1+q^2-2Pq\mu$, so
\begin{equation}
E_2(P)=P^2-\sum_{\mathbf q}\frac{V_q^2}{1+q^2-2Pq\mu}.
\end{equation}
Expand the fraction to second order in $P$. The term linear in $\mu$ integrates to zero, and the quadratic term contains the same integrals as (\ref{Pi}):
\begin{equation}
E_2(P)=P^2-\alpha-\frac{4\alpha P^2}\pi\cdot\frac23\cdot\frac\pi{16}
=-\alpha+P^2\left(1-\frac\alpha6\right)+O(P^4).
\end{equation}
Thus $m/m^*=1-\alpha/6$. Expanding its inverse to first order in $\alpha$ recovers (\ref{mass}). Keeping the inverse unexpanded gives $m^*/m=1/(1-\alpha/6)$, which is 1.012 for GaAs, 1.055 for CdTe and 2.6 for KCl.

With $x=\alpha/6$ the two readings differ by
\begin{equation}
\frac1{1-x}-(1+x)=\frac{x^2}{1-x}.
\end{equation}
This is negligible for GaAs, about 0.003 for CdTe and about 1 for KCl. First-order information therefore does not fix the KCl mass. The interval from 1.6 to 2.6 is not an error bar, since neither end has been shown to be a bound. The divergence at $\alpha=6$ comes from using a first-order formula where its correction equals the leading term, and it says nothing about a real polaron.

\section*{Variation 2: the effect of rounded inputs}

\emph{Each input may be wrong by half a unit in its last figure (0.5 in both dielectric constants of GaAs and in $\varepsilon_s$ of CdTe). How much does $\alpha$ move?}

By (\ref{alpha}), $\alpha$ rises with $m$ and $\varepsilon_s$ and falls with $\omega$ and $\varepsilon_\infty$. Its extremes are reached when all four inputs sit at the ends of their intervals. Evaluating the formula there gives
\begin{center}
\begin{tabular}{lc}
 & range of $\alpha$\\
GaAs & 0.035 to 0.108\\
CdTe & 0.25 to 0.37\\
KCl & 3.5 to 3.9
\end{tabular}
\end{center}
The wide range for GaAs follows from the small difference in $\kappa$. To first order, the largest change is
\begin{equation}
|\delta\kappa|=\frac{\delta\varepsilon_\infty}{\varepsilon_\infty^2}
+\frac{\delta\varepsilon_s}{\varepsilon_s^2}
=\frac{0.5}{11^2}+\frac{0.5}{13^2}\approx0.0071,
\end{equation}
about half of $\kappa=0.01399$. The mass and phonon energy have relative rounding errors of only about 0.7 and 1.4 per cent. The square root halves these, so together they add about one per cent. The value 0.07 is thus the centre of a broad interval. To predict it closely one needs the difference of the two dielectric constants, not each constant to two figures.

The GaAs mass is far less affected: $\alpha/6$ runs from about 0.006 to 0.018, so the enhancement stays between roughly 0.6 and 1.8 per cent. For KCl the rounding moves $\alpha$ by about 7 per cent either way and leaves it above 3. There the larger doubt lies in the approximation for the mass, not in the inputs.

Numbers in the example were calculated in double precision.
